# Does a finite mobility guarantee a finite Born quantum lifetime?: a program that tests the result

```python
# RESULT UNDER TEST
# A 2D electron gas at z=0 scatters from uncorrelated unit charges of uniform
# volume density N in |z|<L, with their mean charge neutralized
# (Born approximation, static screening, T=0).
# With Gamma = pi*hbar*N/(m*kF), s = qs/(2 kF), and kF*L -> infinity:
#   quantum rate   = Gamma*(ln(8 kF L) + Euler - D(s))   diverges with L
#   transport rate = Gamma*T(s)                          converges
# At finite time t the second-order loss from a plane wave is finite.
# For kF*v*t >> 1 it is
#   P(t) = Gamma*t*(ln(8 kF v t) + Euler - 1 - D(s))
# kF: Fermi wavenumber, qs: screening wavenumber, v: Fermi velocity,
# V0 = pi*hbar^2/m: screened potential of one charge at zero wavenumber.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0

hbar, e, kB = sc.hbar, sc.e, sc.k
EULER = np.euler_gamma

# Rough parameters of a high-mobility GaAs/AlGaAs electron gas (SI inside)
mass_ratio, kappa = 0.067, 12.9
m = mass_ratio * sc.m_e
n = 2e15            # electrons per m^2
N = 1e20            # background charges per m^3
temperature = 0.3   # K
well_width = 20e-9
spacer = 100e-9     # distance of remote donors
gate_distance = 200e-9
sound_speed = 3e3   # m/s, rough

bohr = 4 * np.pi * sc.epsilon_0 * kappa * hbar**2 / (m * e**2)
kF = np.sqrt(2 * np.pi * n)
qs = 2 / bohr
s0 = qs / (2 * kF)
v = hbar * kF / m
V0 = np.pi * hbar**2 / m
EF = hbar**2 * kF**2 / (2 * m)
Gamma = np.pi * hbar * N / (m * kF)


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


# ---------- closed forms ----------
def J_closed(s):
    if s < 1:
        return np.arccosh(1 / s) / np.sqrt(1 - s * s)
    return np.arccos(1 / s) / np.sqrt(s * s - 1)


def D_closed(s):
    return ((2 * s * s - 1) * J_closed(s) - 1) / (s * s - 1)


def T_closed(s):
    return 2 * s * s * (1 - J_closed(s)) / (s * s - 1)


# ---------- golden rule by quadrature over angle and height ----------
log_theta, log_weight = gauss(np.log(1e-14), np.log(np.pi), 800)
theta = np.exp(log_theta)
theta_weight = log_weight * theta
q_grid = 2 * kF * np.sin(theta / 2)
forward_loss = 2 * np.sin(theta / 2)**2     # 1 - cos(theta)


def golden_rate(spectrum, transport):
    factor = forward_loss if transport else 1.0
    total = np.sum(theta_weight * factor * spectrum)
    return m / (np.pi * hbar**3) * total


screened = V0 * qs / (q_grid + qs)


def slab_spectrum(L):
    u, w = gauss(0, np.log(1 + kF * L), 200)
    z = (np.exp(u) - 1) / kF
    dz = w * np.exp(u) / kF
    heights = 2 * np.exp(-2 * np.outer(q_grid, z)) @ dz
    return N * screened**2 * heights


def slab_rate(L, transport):
    return golden_rate(slab_spectrum(L), transport)


# Subtracted integrals, for weak and strong screening
for s in (0.3, s0, 3.0):
    D_num = -quad(lambda p: (1 / (1 + np.sin(p) / s)**2 - 1) / np.sin(p),
                  0, np.pi / 2)[0]
    T_num = quad(lambda p: 2 * np.sin(p) / (1 + np.sin(p) / s)**2,
                 0, np.pi / 2)[0]
    assert abs(D_num - D_closed(s)) < 1e-7
    assert abs(T_num - T_closed(s)) < 1e-7

# Divergence of one rate and convergence of the other
L_big = 1e-3
log_formula = Gamma * (np.log(8 * kF * L_big) + EULER - D_closed(s0))
assert abs(slab_rate(L_big, False) / log_formula - 1) < 1e-4
decade_step = (slab_rate(1e-2, False) - slab_rate(1e-3, False)) / Gamma
assert abs(decade_step - np.log(10)) < 1e-3
transport_limit = Gamma * T_closed(s0)
assert abs(slab_rate(L_big, True) / transport_limit - 1) < 1e-7
# The next term of the deficit is about one percent at this width
deficit = transport_limit - slab_rate(1e-6, True)
assert abs(deficit / (Gamma / (8 * (kF * 1e-6)**2)) - 1) < 0.03


# ---------- phase from one distant charge, units hbar=m=kF=v=1 ----------
def path_phase(z, b):
    qq, wq = gauss(0, 30 / z, 1200)
    y, wy = gauss(0, np.arcsinh(40), 300)
    x = z * np.sinh(y)
    r = np.hypot(x, b)
    amplitude = qq / (2 * np.pi) * np.pi / (1 + qq / (2 * s0))
    U = j0(np.outer(r, qq)) @ (wq * amplitude * np.exp(-qq * z))
    return 2 * np.sum(wy * z * np.cosh(y) * U)


for b in (0.0, 150.0):
    # residual: finite path and finite screening length, both below 1 percent
    assert abs(path_phase(300.0, b) * (300.0**2 + b * b) / 300.0 - 1) < 0.01


# ---------- finite-time loss, final momenta up to 3.3 kF, same units ----------
def finite_time_loss(t):
    """P(t)/(Gamma t), unbounded charges, no imposed energy conservation."""
    y01, w01 = gauss(0, 1, 80)
    g8, h8 = gauss(0, 1, 8)
    c40, d40 = gauss(0, 1, 40)
    total = 0.0
    for sign, omega_max in ((-1, 0.5), (1, 5.0)):
        u_max = omega_max * t / 2
        count = int(np.ceil(u_max / np.pi)) + 1
        edges = np.linspace(np.pi, u_max, count)
        step = np.diff(edges)
        u = np.concatenate([np.pi * c40**3,
                            (edges[:-1, None] + step[:, None] * g8).ravel()])
        du = np.concatenate([3 * np.pi * c40**2 * d40,
                             (step[:, None] * h8).ravel()])
        omega = sign * 2 * u / t
        k_final = np.sqrt(1 + 2 * omega)
        delta = np.abs(2 * omega / (k_final + 1))
        top = np.arcsinh(np.pi / delta)
        y = top[:, None] * y01
        angle = delta[:, None] * np.sinh(y)
        jac = delta[:, None] * np.cosh(y) * top[:, None] * w01
        q = np.sqrt(delta[:, None]**2
                    + 4 * k_final[:, None] * np.sin(angle / 2)**2)
        power = (np.pi / (1 + q / (2 * s0)))**2 / q
        angular = 2 * np.sum(jac * power, axis=1) / (4 * np.pi**2)
        kernel = np.sin(u)**2 / (omega / 2)**2
        total += np.sum(du * 2 / t * angular * kernel)
    return total / (np.pi * t)


def loss_formula(t):
    return np.log(8 * t) + EULER - 1 - D_closed(s0)


loss_short, loss_long = finite_time_loss(400.0), finite_time_loss(3200.0)
# neglected terms fall as 1/t
assert abs(loss_short - loss_formula(400.0)) < 0.02
assert abs(loss_long - loss_formula(3200.0)) < 0.01
assert abs(loss_long - loss_short - np.log(8)) < 0.02

t_star = brentq(lambda t: Gamma * t * loss_formula(kF * v * t) - 1,
                1e-12, 1e-9)

# ---------- variance of the screened potential ----------
variance = N * V0**2 * qs / (2 * np.pi) * quad(
    lambda x: x * (1 / (1 + x))**2 / x, 0, np.inf)[0]
assert abs(variance / (N * V0**2 * qs / (2 * np.pi)) - 1) < 1e-8
rms = np.sqrt(variance)


# ---------- effects outside the model ----------
def thick_spectrum(width):
    z, w = gauss(-width / 2, width / 2, 60)
    density = 2 / width * np.cos(np.pi * z / width)**2
    distance = np.abs(z[:, None] - z[None, :])
    f = np.exp(-q_grid[:, None, None] * distance) @ (w * density)
    edge = np.exp(-np.outer(q_grid, width / 2 - z)) @ (w * density)
    electron_factor = f @ (w * density)
    heights = f**2 @ w + edge**2 / q_grid
    return N * (V0 * qs)**2 * heights / (q_grid + qs * electron_factor)**2


assert abs(golden_rate(thick_spectrum(1e-11), True)
           / transport_limit - 1) < 2e-3
thick_ratio = golden_rate(thick_spectrum(well_width), True) / transport_limit

local_field = q_grid / (2 * np.sqrt(q_grid**2 + kF**2))   # Hubbard form
hubbard = N * (V0 * qs)**2 / q_grid / (
    q_grid + qs * (1 - local_field))**2
hubbard_ratio = golden_rate(hubbard, True) / transport_limit


def gated_spectrum(L, d):
    a = 2 * q_grid * d
    open_factor = -np.expm1(-a)
    far_side = open_factor**2 * -np.expm1(-2 * q_grid * L) / (2 * q_grid)
    excess = np.where(a < 1e-3, a**3 / 6, np.sinh(a) - a)
    gate_side = np.exp(-a) * excess / q_grid
    return N * (V0 * qs)**2 * (far_side + gate_side) / (
        q_grid + qs * open_factor)**2


gate_slope = (golden_rate(gated_spectrum(1e-2, gate_distance), False)
              - golden_rate(gated_spectrum(1e-3, gate_distance), False)
              ) / (Gamma * np.log(10))
gate_slope_formula = 0.5 / (1 + 1 / (2 * qs * gate_distance))**2
assert abs(gate_slope / gate_slope_formula - 1) < 5e-3
gated_tau = 1 / golden_rate(gated_spectrum(1e-5, gate_distance), False)

donors = n * screened**2 * np.exp(-2 * q_grid * spacer)
donor_q, donor_t = golden_rate(donors, False), golden_rate(donors, True)

# ---------- printed numbers ----------
mobility = e / (m * transport_limit) * 1e4
print(f"effective mass: {mass_ratio} electron masses")
print(f"dielectric constant: {kappa}")
print(f"electron density: {n*1e-4:.1e} cm^-2")
print(f"background charge density: {N*1e-6:.1e} cm^-3")
print(f"effective Bohr radius: {bohr*1e9:.2f} nm")
print(f"Fermi wavenumber kF: {kF*1e-9:.4f} nm^-1")
print(f"screening wavenumber qs: {qs*1e-9:.4f} nm^-1")
print(f"s = qs/(2 kF): {s0:.4f}")
print(f"Fermi energy: {EF/e*1e3:.2f} meV")
print(f"Fermi velocity: {v*1e-3:.1f} km/s")
print(f"1/Gamma: {1e12/Gamma:.1f} ps")
print(f"J(s): {J_closed(s0):.4f}")
print(f"D(s): {D_closed(s0):.4f}")
print(f"T(s): {T_closed(s0):.4f}")
print(f"unbounded transport lifetime: {1e12/transport_limit:.1f} ps")
print(f"unbounded mobility: {mobility:.3e} cm2/Vs")
print(f"transport mean free path: {v/transport_limit*1e6:.1f} um")
print("L (um) | tau_q (ps) | tau_t (ps) | tau_t/tau_q")
for L in (1e-7, 1e-6, 1e-5, 1e-4, 1e-3):
    rq, rt = slab_rate(L, False), slab_rate(L, True)
    print(f"{L*1e6:7.1f} | {1e12/rq:7.2f} | {1e12/rt:8.3f} | {rq/rt:6.2f}")
print(f"quantum rate step per decade of L: {decade_step:.4f} Gamma")
far_q = 1 - slab_rate(1e-6, False) / slab_rate(1e-3, False)
print(f"quantum-rate share, 1 um<|z|<1 mm: {100*far_q:.1f} %")
print(f"transport share from |z|>1 um: {100*deficit/transport_limit:.1e} %")
print(f"P/(Gamma t), kF v t=400, integral: {loss_short:.4f}")
print(f"P/(Gamma t), kF v t=400, formula: {loss_formula(400.0):.4f}")
print(f"P/(Gamma t), kF v t=3200, integral: {loss_long:.4f}")
print(f"P/(Gamma t), kF v t=3200, formula: {loss_formula(3200.0):.4f}")
print(f"time at which P=1: {t_star*1e12:.2f} ps")
print(f"path covered in that time: {v*t_star*1e6:.2f} um")
print(f"equivalent slab half-width: {v*t_star/np.e*1e6:.2f} um")
print(f"rms potential, Thomas-Fermi form at all q: {rms/e*1e3:.3f} meV")
print(f"rms potential / Fermi energy: {rms/EF:.4f}")
print(f"height for phase of order one, 1/kF: {1e9/kF:.2f} nm")
print(f"well width: {well_width*1e9:.0f} nm")
print(f"transport rate, thick/thin well: {thick_ratio:.3f}")
print(f"transport rate, Hubbard/plain screening: {hubbard_ratio:.3f}")
print(f"gate distance: {gate_distance*1e9:.0f} nm")
print(f"log coefficient with gate: {gate_slope:.4f} Gamma")
print(f"tau_q with gate, L=10 um: {gated_tau*1e12:.2f} ps")
print(f"remote donors: {n*1e-4:.1e} cm^-2 at {spacer*1e9:.0f} nm")
print(f"remote-donor tau_q, uncorrelated: {1e12/donor_q:.3f} ps")
print(f"remote-donor tau_t, uncorrelated: {1e12/donor_t:.1f} ps")
both = e / (m * (transport_limit + donor_t)) * 1e4
print(f"mobility with donors added: {both:.3e} cm2/Vs")
print(f"temperature: {temperature} K")
print(f"kB T / Fermi energy: {kB*temperature/EF:.5f}")
print(f"sound speed (rough): {sound_speed*1e-3:.0f} km/s")
print(f"phonon scale 2 hbar c kF/kB: {2*hbar*sound_speed*kF/kB:.1f} K")
print("finished without a failed check")
```

Printed output:

```
effective mass: 0.067 electron masses
dielectric constant: 12.9
electron density: 2.0e+11 cm^-2
background charge density: 1.0e+14 cm^-3
effective Bohr radius: 10.19 nm
Fermi wavenumber kF: 0.1121 nm^-1
screening wavenumber qs: 0.1963 nm^-1
s = qs/(2 kF): 0.8755
Fermi energy: 7.15 meV
Fermi velocity: 193.7 km/s
1/Gamma: 206.5 ps
J(s): 1.0909
D(s): 1.7923
T(s): 0.5972
unbounded transport lifetime: 345.8 ps
unbounded mobility: 9.077e+06 cm2/Vs
transport mean free path: 67.0 um
L (um) | tau_q (ps) | tau_t (ps) | tau_t/tau_q
    0.1 |   62.01 |  346.298 |   5.58
    1.0 |   36.95 |  345.779 |   9.36
   10.0 |   26.18 |  345.773 |  13.21
  100.0 |   20.27 |  345.773 |  17.06
 1000.0 |   16.53 |  345.773 |  20.92
quantum rate step per decade of L: 2.3026 Gamma
quantum-rate share, 1 um<|z|<1 mm: 55.3 %
transport share from |z|>1 um: 1.6e-03 %
P/(Gamma t), kF v t=400, integral: 5.8581
P/(Gamma t), kF v t=400, formula: 5.8558
P/(Gamma t), kF v t=3200, integral: 7.9355
P/(Gamma t), kF v t=3200, formula: 7.9353
time at which P=1: 32.15 ps
path covered in that time: 6.23 um
equivalent slab half-width: 2.29 um
rms potential, Thomas-Fermi form at all q: 0.200 meV
rms potential / Fermi energy: 0.0279
height for phase of order one, 1/kF: 8.92 nm
well width: 20 nm
transport rate, thick/thin well: 1.387
transport rate, Hubbard/plain screening: 1.605
gate distance: 200 nm
log coefficient with gate: 0.4875 Gamma
tau_q with gate, L=10 um: 37.72 ps
remote donors: 2.0e+11 cm^-2 at 100 nm
remote-donor tau_q, uncorrelated: 2.167 ps
remote-donor tau_t, uncorrelated: 1193.7 ps
mobility with donors added: 7.038e+06 cm2/Vs
temperature: 0.3 K
kB T / Fermi energy: 0.00362
sound speed (rough): 3 km/s
phonon scale 2 hbar c kF/kB: 5.1 K
finished without a failed check
```
